# Exchange energy of a hedgehog Bloch point in a ball: a program that tests the result

```python
"""Exchange energy of a hedgehog Bloch point in a ball.

Result under test: for m = r/|r| and energy density A*sum_ij (d_i m_j)^2,
the exchange energy in a ball of radius R is 8*pi*A*R.
A: exchange stiffness, D: bulk chiral constant, Ms: magnetization,
R: ball radius, a: spacing of a model cubic lattice, xi: trial core radius.
Internally lengths are in nm and energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

pi = np.pi

# Input parameters: rough values in the regime of FeGe at low temperature
A_SI, D_SI, Ms = 9e-12, 1.6e-3, 3.8e5       # J/m, J/m^2, A/m
R, a, xi, temperature = 10.0, 0.3, 0.5, 100.0  # nm, nm, nm, K
A = A_SI / const.e * 1e-9                    # eV/nm
D = D_SI / const.e * 1e-18                   # eV/nm^2


def hedgehog(p):
    return p / np.sqrt(np.sum(p**2, axis=0))


def turned(p):
    """Hedgehog with every spin turned by 90 degrees about z."""
    m = hedgehog(p)
    return np.array([-m[1], m[0], m[2]])


def jacobian(field, p):
    """Central differences; entry [i, j] is d_i field_j."""
    h = 1e-4 * np.sqrt(np.sum(p**2, axis=0))
    rows = []
    for i in range(3):
        shift = np.zeros_like(p)
        shift[i] = h
        rows.append((field(p + shift) - field(p - shift)) / (2 * h))
    return np.array(rows)


def integrate(density, r_in, r_out, mu_low=-1.0):
    """Volume integral over a shell, with cos(theta) from mu_low to 1."""
    x, w = np.polynomial.legendre.leggauss(16)
    r = r_in + (r_out - r_in) * (x + 1) / 2
    wr = w * (r_out - r_in) / 2
    mu = mu_low + (1 - mu_low) * (x + 1) / 2
    wmu = w * (1 - mu_low) / 2
    phi = 2 * pi * (np.arange(16) + 0.5) / 16
    rr, mm, pp = np.meshgrid(r, mu, phi, indexing="ij")
    s = np.sqrt(1 - mm**2)
    p = np.array([rr * s * np.cos(pp), rr * s * np.sin(pp), rr * mm])
    weight = wr[:, None, None] * wmu[None, :, None] * 2 * pi / 16 * rr**2
    return np.sum(weight * density(p))


def exchange(field):
    return lambda p: A * np.sum(jacobian(field, p)**2, axis=(0, 1))


def chiral(field):
    def density(p):
        g, m = jacobian(field, p), field(p)
        curl = np.array([g[1, 2] - g[2, 1], g[2, 0] - g[0, 2],
                         g[0, 1] - g[1, 0]])
        return D * np.sum(m * curl, axis=0)
    return density


# Symbolic derivatives of the hedgehog
X = sp.symbols("x y z", real=True)
rad = sp.sqrt(sum(q**2 for q in X))
m_sym = [q / rad for q in X]
for i in range(3):
    for j in range(3):
        projector = (int(i == j) - m_sym[i] * m_sym[j]) / rad
        assert sp.simplify(sp.diff(m_sym[j], X[i]) - projector) == 0
square_sum = sum(sp.diff(f, q)**2 for f in m_sym for q in X)
assert sp.simplify(square_sum - 2 / rad**2) == 0
for i, j in ((0, 1), (1, 2), (2, 0)):
    assert sp.simplify(sp.diff(m_sym[j], X[i])
                       - sp.diff(m_sym[i], X[j])) == 0

# Energy from finite differences and quadrature
E = 8 * pi * A * R
E_numeric = integrate(exchange(hedgehog), 0, R)
assert abs(E_numeric / E - 1) < 1e-6
assert abs(integrate(exchange(turned), 0, R) / E - 1) < 1e-6
cuts = [1.0, 0.1, 0.01]
E_cut = [integrate(exchange(hedgehog), c, R) for c in cuts]
for c, value in zip(cuts, E_cut):
    assert abs(value / (8 * pi * A * (R - c)) - 1) < 1e-6

# The ordinary divergence accounts for all the outward flux
div_total = integrate(
    lambda p: np.trace(jacobian(hedgehog, p), axis1=0, axis2=1), 0, R)
assert abs(div_total / (4 * pi * R**2) - 1) < 1e-6


def lattice_energy(radius):
    """Sum of 2*(1 - m.m') over bonds with midpoint in the ball.

    Length unit a, energy unit A*a; Bloch point at the centre of a cell.
    Bonds along x are summed in one octant; symmetry supplies the rest.
    """
    n = int(radius) + 2
    half = np.arange(n) + 0.5
    x, y, z = np.meshgrid(np.arange(n), half, half, indexing="ij")
    m1 = hedgehog(np.array([x + 0.5, y, z]))
    m2 = hedgehog(np.array([x - 0.5, y, z]))
    bond = 2 * (1 - np.sum(m1 * m2, axis=0))
    copies = np.where(x == 0, 4, 8)
    inside = x**2 + y**2 + z**2 <= radius**2
    return 3 * np.sum(copies * bond * inside)


ratios = [20.0, R / a, 60.0]
lattice = [lattice_energy(q) for q in ratios]
offsets = [e - 8 * pi * q for e, q in zip(lattice, ratios)]
# Tolerances allow for the core offset and the ragged surface of the ball
assert abs(lattice[-1] / (8 * pi * ratios[-1]) - 1) < 0.015
assert max(offsets) - min(offsets) < 2.0
E_lattice = lattice[1] * A * a

# Magnetostatic energy, checked by summing interacting charge shells
E_ms = const.mu_0 * Ms**2 / 2 * 4 * pi / 3 * (R * 1e-9)**3 / const.e
N = 1000
shell_r = np.append((np.arange(N) + 0.5) / N, 1.0)
shell_q = np.append(-8 * pi * shell_r[:-1] / N, 4 * pi)
pair_sum = np.sum(np.outer(shell_q, shell_q)
                  / np.maximum.outer(shell_r, shell_r))
E_shells = (const.mu_0 * Ms**2 * (R * 1e-9)**3 / (8 * pi)
            * pair_sum / const.e)
assert abs(E_shells / E_ms - 1) < 1e-3  # finite shell thickness
ms_ratio = const.mu_0 * Ms**2 * (R * 1e-9)**2 / (12 * A_SI)
assert abs(E_shells / E_numeric / ms_ratio - 1) < 1e-3
R_equal = np.sqrt(12 * A_SI / (const.mu_0 * Ms**2)) * 1e9

# Chiral energy: zero for the hedgehog, cancelling halves when turned
E_chiral = integrate(chiral(hedgehog), 0, R)
E_half = integrate(chiral(turned), 0, R, mu_low=0.0)
E_turned = integrate(chiral(turned), 0, R)
assert abs(E_chiral) < 1e-6 * E
assert abs(E_half / (pi * D * R**2) - 1) < 1e-6
assert abs(E_turned) < 1e-6 * E

# Core with magnetization length r/xi instead of 1
core_fixed = integrate(exchange(hedgehog), 0, xi)
core_soft = integrate(exchange(lambda p: p / xi), 0, xi)
core_saving = core_fixed - core_soft
assert abs(core_saving / (4 * pi * A * xi) - 1) < 1e-6

kT = const.k * temperature / const.e

print(f"Exchange stiffness A = {A_SI*1e12:.1f} pJ/m = {A:.5f} eV/nm")
print(f"Chiral constant D = {D_SI*1e3:.2f} mJ/m^2")
print(f"Magnetization Ms = {Ms/1e3:.0f} kA/m")
print(f"Ball radius R = {R:.1f} nm")
print(f"Temperature T = {temperature:.0f} K")
print(f"Exchange energy 8 pi A R = {E:.3f} eV = {E*const.e:.3e} J")
print(f"Exchange energy by 3D quadrature = {E_numeric:.3f} eV")
print(f"Exchange energy per nm of radius = {8*pi*A:.4f} eV/nm")
for c, value in zip(cuts, E_cut):
    print(f"Energy outside central ball of {c:.2f} nm = {value:.3f} eV")
print(f"Model lattice spacing a = {a:.2f} nm")
for q, e, d in zip(ratios, lattice, offsets):
    print(f"Lattice, R/a = {q:.2f}: E/(A a) = {e:.1f}, "
          f"8 pi R/a = {8*pi*q:.1f}, offset = {d:.1f}")
print(f"Lattice energy for the example = {E_lattice:.2f} eV")
print(f"Lattice minus continuum = {E_lattice-E:.2f} eV "
      f"({100*(E_lattice/E-1):.1f} percent)")
print(f"Magnetostatic energy = {E_ms:.2f} eV")
print(f"Magnetostatic / exchange = {100*ms_ratio:.1f} percent")
print(f"Radius where these two are equal = {R_equal:.1f} nm")
print(f"Chiral energy of hedgehog, magnitude = {abs(E_chiral):.3f} eV")
print(f"Chiral energy, turned, upper half = {E_half:.2f} eV")
print(f"Chiral energy, turned, whole ball, magnitude = "
      f"{abs(E_turned):.3f} eV")
print(f"Trial core radius xi = {xi:.2f} nm")
print(f"Core exchange energy, fixed length = {core_fixed:.3f} eV")
print(f"Core exchange energy, shortened = {core_soft:.3f} eV")
print(f"Core exchange saving = {core_saving:.3f} eV "
      f"({100*core_saving/E:.1f} percent of E)")
print(f"Thermal energy kT = {kT*1e3:.2f} meV")
print(f"Exchange energy / kT = {E/kT:.0f}")
print("checks complete")
```

Running it gives:

```
Exchange stiffness A = 9.0 pJ/m = 0.05617 eV/nm
Chiral constant D = 1.60 mJ/m^2
Magnetization Ms = 380 kA/m
Ball radius R = 10.0 nm
Temperature T = 100 K
Exchange energy 8 pi A R = 14.118 eV = 2.262e-18 J
Exchange energy by 3D quadrature = 14.118 eV
Exchange energy per nm of radius = 1.4118 eV/nm
Energy outside central ball of 1.00 nm = 12.706 eV
Energy outside central ball of 0.10 nm = 13.977 eV
Energy outside central ball of 0.01 nm = 14.104 eV
Model lattice spacing a = 0.30 nm
Lattice, R/a = 20.00: E/(A a) = 489.7, 8 pi R/a = 502.7, offset = -12.9
Lattice, R/a = 33.33: E/(A a) = 824.1, 8 pi R/a = 837.8, offset = -13.7
Lattice, R/a = 60.00: E/(A a) = 1494.7, 8 pi R/a = 1508.0, offset = -13.3
Lattice energy for the example = 13.89 eV
Lattice minus continuum = -0.23 eV (-1.6 percent)
Magnetostatic energy = 2.37 eV
Magnetostatic / exchange = 16.8 percent
Radius where these two are equal = 24.4 nm
Chiral energy of hedgehog, magnitude = 0.000 eV
Chiral energy, turned, upper half = 3.14 eV
Chiral energy, turned, whole ball, magnitude = 0.000 eV
Trial core radius xi = 0.50 nm
Core exchange energy, fixed length = 0.706 eV
Core exchange energy, shortened = 0.353 eV
Core exchange saving = 0.353 eV (2.5 percent of E)
Thermal energy kT = 8.62 meV
Exchange energy / kT = 1638
checks complete
```
